# Quantized Longitudinal Resistance Across a Gated Hall-Bar Section

## What the resistance means

Suppose a gate crosses a Hall bar, and two voltage probes sit on the same edge, one on each side of the gate. In the quantum Hall regime this pair can show a resistance of several kilohms although the bulk conducts almost no dissipative current. If that reading is divided by the number of squares between the probes, it yields a sheet resistivity that the material does not have, and a mobility derived from it is wrong. The reading is set by two integers and contains neither the gate length nor the width of the bar.

Let \(\nu_B\) be the filling factor of the ungated regions and \(\nu_G\) that of the gated section. Both are positive integers that count each spin level once, and \(\nu_G<\nu_B\). The result derived below is

\[
R_L=\frac{h}{e^2}\left(\frac1{\nu_G}-\frac1{\nu_B}\right).
\]

## Contacts, signs and assumptions

Going clockwise around the bar, the contacts are the source S, upper left probe UL, upper right probe UR, drain D, lower right probe LR and lower left probe LL. The gate lies between the left and right probes. The field direction is first chosen so that electrons on the upper edge move from S towards D, and those on the lower edge move back.

Let \(\mu_p\) be the electrochemical potential of contact \(p\), and define \(V_p=\mu_p/e\) with \(e>0\). Let \(I_p\) be \(e\) times the net number of electrons leaving contact \(p\) per second. Electrical potential and conventional current both have the opposite sign, so their ratio, the resistance, is unaffected.

The assumptions are:

- The response is linear, and the temperature is low enough for the bulk to be insulating.
- Opposite edges are decoupled, except through channels that follow the gate boundary.
- The gated section is long enough to stop the \(\nu_B-\nu_G\) surplus channels.
- Every contact absorbs all arriving channels and fills all departing channels to its own potential.

The last assumption provides full equilibration at the contacts. Equilibration between contacts is treated separately below, because it matters for some probes and not for others.

## Current in one channel

A one-dimensional channel has \(dk/2\pi\) states per unit length in the interval \(dk\), and its velocity is \(v=(1/\hbar)\,dE/dk\). With occupation \(f(E)\), its electron current multiplied by \(e\) is

\[
e\int\frac{dk}{2\pi}\,v f
=e\int\frac{dk}{2\pi}\,\frac1\hbar\frac{dE}{dk}\,f
=\frac eh\int f\,dE .
\]

The velocity has cancelled the density of states. Raising the potential of the emitting contact by \(\delta\mu\) therefore adds \((e/h)\delta\mu=(e^2/h)\delta V\), whatever the shape of the edge.

Let \(T_{pq}\) be the total transmission into contact \(p\) from contact \(q\), summed over channels. Subtracting what arrives from what leaves gives

\[
I_p=\frac{e^2}{h}\sum_{q\ne p}\left(T_{qp}V_p-T_{pq}V_q\right).
\]

## Routing at the gate

At the upper left corner of the gate, \(\nu_B\) channels arrive from UL. The gated section supports \(\nu_G\) of them, which continue to UR. The other \(\nu_B-\nu_G\) turn along the left gate boundary and reach LL.

On the lower edge, \(\nu_B\) channels arrive from LR. Of these, \(\nu_G\) pass under the gate to LL, and \(\nu_B-\nu_G\) turn up the right gate boundary to UR. The nonzero transmissions are

\[
\begin{aligned}
T_{UL,S}&=T_{D,UR}=T_{LR,D}=T_{S,LL}=\nu_B,\\
T_{UR,UL}&=T_{LL,LR}=\nu_G,\\
T_{LL,UL}&=T_{UR,LR}=\nu_B-\nu_G .
\end{aligned}
\]

An abrupt corner may mix the channels without changing these totals. At the upper left and lower right corners, where the channels divide, all \(\nu_B\) incoming channels come from one contact and carry the same potential, and there are equally many outgoing channels. The scattering matrix is unitary, so the squared amplitudes feeding each outgoing channel add to one. Each outgoing channel is thus filled to that same potential. At the other two corners, channels with different potentials merge, but all \(\nu_B\) outgoing channels lead to the same contact, so mixing there does not change the totals either.

## Solving for the probe voltages

An ideal voltmeter draws no current. For UL and LR this condition reads

\[
\nu_BV_{UL}-\nu_BV_S=0,\qquad
\nu_BV_{LR}-\nu_BV_D=0,
\]

so \(V_{UL}=V_S\) and \(V_{LR}=V_D\). For UR it reads

\[
\nu_BV_{UR}-\nu_GV_{UL}-(\nu_B-\nu_G)V_{LR}=0 .
\]

Inserting the two known potentials gives

\[
V_{UR}=\frac{\nu_GV_S+(\nu_B-\nu_G)V_D}{\nu_B}.
\]

At LL the two groups arrive with their origins exchanged:

\[
V_{LL}=\frac{\nu_GV_D+(\nu_B-\nu_G)V_S}{\nu_B}.
\]

The source emits \(\nu_B\) channels and receives \(\nu_B\) from LL. The current through the bar is therefore

\[
\begin{aligned}
I&=\frac{e^2}{h}\nu_B(V_S-V_{LL})\\
&=\frac{e^2}{h}\left[\nu_BV_S-\nu_GV_D-(\nu_B-\nu_G)V_S\right]\\
&=\frac{e^2}{h}\nu_G(V_S-V_D).
\end{aligned}
\]

The voltage along the upper edge is

\[
\begin{aligned}
V_{UL}-V_{UR}
&=V_S-\frac{\nu_GV_S+(\nu_B-\nu_G)V_D}{\nu_B}\\
&=\frac{\nu_B-\nu_G}{\nu_B}(V_S-V_D).
\end{aligned}
\]

Dividing by \(I\) cancels \(V_S-V_D\):

\[
R_L=\frac{h}{e^2}\frac{\nu_B-\nu_G}{\nu_B\nu_G}
=\frac{h}{e^2}\left(\frac1{\nu_G}-\frac1{\nu_B}\right).
\]

On the lower edge, \(V_{LL}-V_{LR}=V_{LL}-V_D\) equals \((\nu_B-\nu_G)(V_S-V_D)/\nu_B\), so it gives the same resistance.

## Field reversal and the other probe pairs

Reversing the field reverses every path, which exchanges the indices of \(T_{pq}\). Now \(V_{UR}=V_D\) and \(V_{LL}=V_S\), while UL receives \(\nu_G\) channels from UR and \(\nu_B-\nu_G\) from LL:

\[
V_{UL}=\frac{\nu_GV_D+(\nu_B-\nu_G)V_S}{\nu_B}.
\]

The source now receives its channels from UL, so \(I=(e^2/h)\nu_B(V_S-V_{UL})=(e^2/h)\nu_G(V_S-V_D)\), as before. The difference \(V_{UL}-V_{UR}\) is also unchanged. Hence \(R_L\) is even in the field, and averaging over the two field directions does not remove it.

For the original field direction, the potentials found above also give

\[
\begin{aligned}
\frac{V_S-V_D}{I}&=\frac{h}{e^2\nu_G},&
\frac{V_{UL}-V_{LL}}{I}&=\frac{h}{e^2\nu_B},\\
\frac{V_{UL}-V_{LR}}{I}&=\frac{h}{e^2\nu_G},&
\frac{V_{UR}-V_{LL}}{I}&=\frac{h}{e^2}\left(\frac2{\nu_B}-\frac1{\nu_G}\right).
\end{aligned}
\]

The Hall resistance on the right, \((V_{UR}-V_{LR})/I\), is also \(h/(e^2\nu_B)\). Since

\[
V_{UL}-V_{UR}=(V_{UL}-V_{LR})-(V_{UR}-V_{LR}),
\]

\(R_L\) is the difference between a diagonal reading, fixed by the gated filling, and an ordinary Hall reading of the ungated region.

Two limits help in reading data. At \(\nu_G=\nu_B\) no channel is turned back and \(R_L\) vanishes. For \(\nu_B\gg\nu_G\), it approaches \(h/(e^2\nu_G)\). The formula does not extend to \(\nu_G>\nu_B\), because the number of reflected channels, \(\nu_B-\nu_G\), would be negative. That case needs a different routing.

## When equilibration along the edge matters

Assume in this section that the corner where the two groups merge does not itself mix them. Between the gate and UR, the transmitted channels then start at \(V_S\) and the reflected ones at \(V_D\). Scattering between channels moving in the same direction conserves their total current and hence their mean potential. An ideal probe reads that mean, so its reading does not depend on how much mixing has occurred.

A probe that touches only the transmitted group behaves differently. Let \(V_t\) and \(V_r\) be the potentials of the transmitted and reflected groups. Let \(\kappa\) be the exchange rate per unit length between any channel of one group and any channel of the other. Each transmitted channel has \(\nu_B-\nu_G\) partners, and each reflected channel has \(\nu_G\):

\[
\begin{aligned}
\frac{dV_t}{dx}&=-\kappa(\nu_B-\nu_G)(V_t-V_r),\\
\frac{dV_r}{dx}&=\kappa\nu_G(V_t-V_r).
\end{aligned}
\]

Subtracting the second equation from the first gives

\[
\frac{d(V_t-V_r)}{dx}=-\kappa\nu_B(V_t-V_r),
\]

so the difference decays over the mixing length \(\ell=1/(\kappa\nu_B)\). The weighted mean

\[
\bar V=\frac{\nu_GV_t+(\nu_B-\nu_G)V_r}{\nu_B}
\]

stays constant, because its two contributions to the derivative cancel. Solving this definition for \(V_t\), and using \(V_t-V_r=V_S-V_D\) at the gate, gives at distance \(d\)

\[
V_t(d)=\bar V+\frac{\nu_B-\nu_G}{\nu_B}(V_S-V_D)e^{-d/\ell}.
\]

The upstream probe still reads \(V_S\), since all channels there are equally filled. The selective probe also leaves \(I\) unchanged: it re-emits at the potential it receives, and ideal source and drain contacts still fill the channels arriving at the gate. Because \(V_S-\bar V=(\nu_B-\nu_G)(V_S-V_D)/\nu_B\), the measured resistance is

\[
R_{\mathrm{sel}}=\frac{V_S-V_t(d)}{I}
=R_L\left(1-e^{-d/\ell}\right).
\]

Without mixing, this probe reads zero. If it touches only the reflected group instead, the same solution gives \(V_r(d)=\bar V-(\nu_G/\nu_B)(V_S-V_D)e^{-d/\ell}\), and hence

\[
R_{\mathrm{sel}}=R_L+\frac{h}{e^2\nu_B}e^{-d/\ell}.
\]

That reading starts at \(h/(e^2\nu_G)\) and falls to \(R_L\). For selective probes of either kind, the quantized value requires \(d\gg\ell\).

## A gate that leaks surplus channels

Let the total transmission under the gate be \(t\), not necessarily an integer. Current conservation at UL and LL makes \(t\) equal on the two edges, since both contacts share the same reflected flow \(\nu_B-t\). With ideal contacts, the algebra above holds with \(\nu_G\) replaced by \(t\):

\[
R_L(t)=\frac{h}{e^2}\left(\frac1t-\frac1{\nu_B}\right),
\qquad
\frac{dR_L}{dt}=-\frac{h}{e^2t^2}.
\]

To extract the transmission from a measured \(R_L\), use

\[
t=\left(\frac{e^2R_L}{h}+\frac1{\nu_B}\right)^{-1}.
\]

A noninteger \(t\) can indicate leakage, but selective probes or bulk conduction can also shift it.

## Example: a low-density AlGaN/GaN Hall bar

The example uses round dimensions and rough typical material values. The ungated density is \(n=1.00\times10^{12}\ \mathrm{cm^{-2}}\), with \(\nu_B=4\) and \(\nu_G=2\). The current is 10 nA and the temperature 1.0 K. The bar is 50 µm wide, the gate is 20 µm long, and each probe is 100 µm from the gate.

Each filled spin level holds \(eB/h\) electrons per unit area, so

\[
B=\frac{nh}{\nu_Be}=10.34\ \mathrm T,\qquad
n_G=\frac{\nu_GeB}{h}=5.00\times10^{11}\ \mathrm{cm^{-2}}.
\]

For a barrier of thickness \(b=20\) nm and relative permittivity \(\varepsilon_r=9.0\), the parallel-plate estimate of the required gate-voltage change is

\[
\Delta V_g=-\frac{e(n-n_G)b}{\varepsilon_r\varepsilon_0}=-0.20\ \mathrm V .
\]

This estimate leaves out the depth of the electron layer below the barrier and the shift of its energy level with density. Together they make the required change roughly 10 to 15% larger, depending on the conduction-band offset, the charge in the buffer and the treatment of exchange and correlation.

With \(h/e^2=25\,812.807\ \Omega\), the longitudinal resistance and voltage are

\[
\begin{aligned}
R_L&=25\,812.807\left(\tfrac12-\tfrac14\right)\Omega=6453.2\ \Omega,\\
R_LI&=(6453.2\ \Omega)(10\ \mathrm{nA})=64.5\ \mathrm{\mu V}.
\end{aligned}
\]

In this case \(R_L\) equals the ungated Hall resistance, because \(\nu_B=2\nu_G\). For the same reason the UR–LL diagonal reading is zero. Neither equality holds for other ratios of the fillings.

### Size of the neglected effects

**Bulk conduction.** With an effective mass of \(0.22\,m_e\) and a \(g\) factor of 2.0, the cyclotron energy is 5.44 meV and the Zeeman energy 1.20 meV. Both fillings are even, so in this independent-electron estimate the gap is their difference. A mobility of \(30\,000\ \mathrm{cm^2/Vs}\) and a transport lifetime five times the quantum lifetime \(\tau_q\) give a broadening \(\hbar/\tau_q=0.88\) meV. Subtracting it leaves \(\Delta=3.37\) meV.

The activated conductivity is estimated as \(\sigma_{xx}\sim(2e^2/h)\exp(-\Delta/2k_BT)\), where the prefactor is a rough choice. Inverting the conductivity tensor gives

\[
\rho_{xx}=\frac{\sigma_{xx}}{\sigma_{xx}^2+\sigma_{xy}^2},
\qquad |\sigma_{xy}|=\frac{\nu e^2}{h}.
\]

Multiplying by length over width, and adding the gated section and the two ungated lengths, gives a resistance scale of about \(6\times10^{-5}\ \Omega\) at 1.0 K. At 4.2 K, with field and densities held fixed, it is about 170 Ω, or 3% of \(R_L\). Both scales depend exponentially on the assumed lifetime ratio, which varies between samples and can be larger than five. A ratio of 10 leaves \(\Delta=2.49\) meV and gives about 0.01 Ω at 1.0 K and 580 Ω at 4.2 K. A ratio of 20 leaves 0.74 meV and gives about 250 Ω already at 1.0 K.

These figures are rough scales for the change in \(R_L\), not corrections to subtract, because the sum assumes that the current spreads evenly across the bar. In fact the left gate boundary lies close to \(V_S\) and the right one close to \(V_D\). Bulk conduction between them, under a gate shorter than the bar is wide, increases the transmission and lowers \(R_L\). Conduction in the ungated lengths raises it. With the same \(\sigma_{xx}\) in all regions, a solution of the two-dimensional current flow at 4.2 K gives about −190 Ω from the gated section and about +95 Ω from the ungated lengths, a net decrease of about 95 Ω, or 1.5%. The sign is not robust. It reverses if \(\sigma_{xx}\) under the gate is less than about half the ungated value, which at 4.2 K needs a gap larger by only 0.5 meV, or if the gate is about 30 µm long or more. Hopping between localized states is omitted, so the 1.0 K figure is not a prediction of the total error.

**Bias.** The Hall voltage under the gate is 0.129 mV. The corresponding energy, 0.129 meV, is well below the gap. The two would be equal at 0.26 µA, which is a scale for the loss of linear response and not a predicted breakdown current.

**Probes and gate.** For probes that touch only the transmitted group, an assumed mixing length of 20 µm gives \(d/\ell=5\) and a reading of 6409.7 Ω, which is 0.67% below \(R_L\). With ideal probes, a surplus transmission of \(10^{-3}\) lowers \(R_L\) by 6.45 Ω, or 0.1%.

The gate-voltage change alters the barrier field by 0.10 MV/cm, against a rough breakdown scale of 3 MV/cm. This is the change in field, not the total field in the barrier.

### Relation to power and radio-frequency devices

The example's density is far below the \(10^{13}\ \mathrm{cm^{-2}}\) scale of a high-density GaN power channel. At that density, \(\nu_B=4\) would require 103 T. The example's field would instead give \(\nu_B=40\), and the formula would hold only if plateaus at such high fillings were resolved. Room temperature also lies outside the model: for the example's gap, \(k_BT/\Delta=7.7\) at 300 K, so no plateau is expected. The formula therefore applies to cryogenic test structures with resolved plateaus and not to a power transistor in normal use. In such a structure, bulk conduction can already change \(R_L\) at the percent level at 4.2 K, according to the estimate above. Metal–semiconductor contact resistance adds to the two-terminal value, 12.906 kΩ in the ideal model. It does not enter the four-terminal \(R_L\) if the voltmeters draw no current and the contacts still fill and read all channels equally.
